**Lindemann melting of a classical harmonic molecular crystal**

The program tests $T_m=c_L^2M\omega_L^2a^2/(3k_B)$, where $M$ is the molecular mass, $a$ the nearest-neighbour distance, $c_L$ the Lindemann ratio and $1/\omega_L^2$ the mode average of $1/\omega^2$. It runs Langevin dynamics of a 64-molecule fcc crystal at the predicted $T_m$ and asserts that the rms displacement agrees with the mode sum for that crystal within 2%, for masses $M$ and $2M$. Further assertions cover the Debye factor 3, the leading quantum correction, the effect of libration coupling in a single-molecule model, the low-temperature limit and Grüneisen parameter of a Lennard-Jones cage, and the closed form for the effect of thermal expansion. For $M=190$ u, $a=0.65$ nm, $f_L=0.85$ THz and $c_L=0.07$, the output gives $T_m\approx450$ K. Quantum motion shifts this by $-0.31$ K, while thermal expansion from 300 K, which softens the crystal and increases $a$, lowers it by 13% for the assumed expansivity and Grüneisen parameter. For a single molecule in a rigid cage of twelve immobile Lennard-Jones neighbours, anharmonicity reduces the mean square displacement at this temperature by 11% relative to its harmonic value.

## Check in Python

```python
"""
Result under test: a classical harmonic crystal of identical molecules that
melts when its rms displacement reaches c_L * a has
    T_m = c_L^2 M w_L^2 a^2 / (3 k_B),   1/w_L^2 = mode average of 1/w^2.
M: molecular mass; a: nearest-neighbour distance; c_L: Lindemann ratio;
w_L: angular Lindemann frequency; displacement: all three components,
measured from the molecule's own site.
The explicit crystal is fcc with central nearest-neighbour springs.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from scipy.special import lambertw

kB, hbar, amu, eV = const.k, const.hbar, const.atomic_mass, const.e

# Round model parameters
mass = 190 * amu
spacing = 0.65e-9
freq_L = 0.85e12
ratio_L = 0.07
omega_L = 2 * np.pi * freq_L


def melting_temperature(c, m, omega, a):
    return c**2 * m * omega**2 * a**2 / (3 * kB)


T_m = melting_temperature(ratio_L, mass, omega_L, spacing)
stiffness = mass * omega_L**2

# fcc geometry: six bonds per site, in primitive steps and as unit vectors
primitive = np.array([[0, 1, 1], [1, 0, 1], [1, 1, 0]]) / np.sqrt(2)
steps = np.array([[1, 0, 0], [0, 1, 0], [0, 0, 1],
                  [1, -1, 0], [0, 1, -1], [1, 0, -1]])
bonds = steps @ primitive
bond_outer = np.einsum('bi,bj->bij', bonds, bonds)


def mode_averages(n, shift):
    """Averages of w^2 and 1/w^2 for unit spring and unit mass."""
    x = (np.arange(n) + shift) / n
    q = np.stack(np.meshgrid(x, x, x, indexing='ij'), -1).reshape(-1, 3)
    if shift == 0:
        q = q[1:]  # uniform translation removed
    weight = 2 * (1 - np.cos(2 * np.pi * q @ steps.T))
    dyn = (weight @ bond_outer.reshape(6, 9)).reshape(-1, 3, 3)
    inverse = np.linalg.inv(dyn)
    total = 3 * n**3
    return (np.einsum('qii->', dyn) / total,
            np.einsum('qii->', inverse) / total)


def extrapolated_inverse(n):
    # The long-wavelength singularity gives a leading mesh error of order 1/n
    return 2 * mode_averages(2 * n, 0.5)[1] - mode_averages(n, 0.5)[1]


inverse_bulk = extrapolated_inverse(16)
assert abs(inverse_bulk / extrapolated_inverse(12) - 1) < 2e-3
mean_square_freq = mode_averages(16, 0.5)[0]
assert abs(mean_square_freq - 4) < 1e-9
R = mean_square_freq * inverse_bulk
assert R > 1
spring = stiffness * inverse_bulk

# Langevin dynamics of a periodic 4 x 4 x 4 crystal at the predicted T_m
L = 4
sites = L**3
hessian = np.zeros((3 * sites, 3 * sites))
for cell in np.ndindex(L, L, L):
    i = np.ravel_multi_index(cell, (L, L, L))
    for step, direction in zip(steps, bonds):
        j = np.ravel_multi_index(tuple((np.array(cell) + step) % L),
                                 (L, L, L))
        stretch = np.zeros(3 * sites)
        stretch[3 * i:3 * i + 3] -= direction
        stretch[3 * j:3 * j + 3] += direction
        hessian += spring * np.outer(stretch, stretch)


def sampled_rms(m, seed, replicas=30, n_steps=6000, warmup=600):
    rng = np.random.default_rng(seed)
    omega_max = np.sqrt(np.linalg.eigvalsh(hessian)[-1] / m)
    dt = 0.5 / omega_max
    keep = np.exp(-0.3 * omega_max * dt)
    kick = np.sqrt((1 - keep**2) * kB * T_m / m)
    pos = np.zeros((replicas, 3 * sites))
    vel = np.sqrt(kB * T_m / m) * rng.standard_normal(pos.shape)
    acc = np.zeros_like(pos)
    total, count = 0.0, 0
    for t in range(n_steps):
        vel += 0.5 * dt * acc
        pos += 0.5 * dt * vel
        vel = keep * vel + kick * rng.standard_normal(pos.shape)
        pos += 0.5 * dt * vel
        acc = -(pos @ hessian) / m
        vel += 0.5 * dt * acc
        if t >= warmup and t % 3 == 0:
            u = pos.reshape(replicas, sites, 3)
            u = u - u.mean(axis=1, keepdims=True)
            total += np.mean(np.sum(u**2, axis=2))
            count += 1
    return np.sqrt(total / count)


inverse_small = mode_averages(L, 0)[1]
expected_small = ratio_L * np.sqrt(inverse_small / inverse_bulk)
sampled_light = sampled_rms(mass, 1) / spacing
sampled_heavy = sampled_rms(2 * mass, 2) / spacing
# Two percent covers the statistical error of the sampling
assert abs(sampled_light / expected_small - 1) < 0.02
assert abs(sampled_heavy / expected_small - 1) < 0.02

# Debye spectrum: explicit sum over wavevectors in a sphere, w = q
radius = 60
g = np.arange(-radius, radius) + 0.5
q2 = (g[:, None, None]**2 + g[None, :, None]**2 + g[None, None, :]**2)
q2 = q2[q2 < radius**2]
debye_factor = radius**2 * np.mean(1 / q2)
assert abs(debye_factor - 3) < 0.05  # finite mesh near q = 0
omega_D = np.sqrt(3) * omega_L

# Quantum correction: explicit sum over oscillator levels
x_q = hbar * omega_L / (kB * T_m)
level = np.arange(2000) + 0.5
boltz = np.exp(-x_q * level)
quantum_ratio = x_q * np.sum(level * boltz) / np.sum(boltz)
assert abs(quantum_ratio - (1 + x_q**2 / 12)) < 1e-6
quantum_shift = -T_m * x_q**2 / 12

# Libration coupled to displacement: quadrature of the joint distribution
coupling = 0.3
z = np.linspace(-10, 10, 401)
X, Y = np.meshgrid(z, z, indexing='ij')
joint = np.exp(-0.5 * (X**2 + Y**2 + 2 * coupling * X * Y))
libration_ratio = np.sum(X**2 * joint) / np.sum(joint)
assert abs(libration_ratio * (1 - coupling**2) - 1) < 1e-6

# Rigid cage of twelve Lennard-Jones neighbours, lengths in units of a
well_depth = spring * spacing**2 / 72
neighbours = np.vstack([bonds, -bonds])


def cage_energy(points, distance=1.0):
    energy = np.zeros(len(points))
    for nb in neighbours:
        s6 = np.sum((points - distance * nb)**2, axis=1)**-3
        energy += s6**2 - 2 * s6
    return energy


def cage_ratio(T, n=41):
    """Full mean square displacement over its harmonic value."""
    variance = kB * T / (4 * spring * spacing**2)
    line = np.linspace(-8, 8, n) * np.sqrt(variance)
    p = np.stack(np.meshgrid(line, line, line, indexing='ij'), -1)
    p = p.reshape(-1, 3)
    e = cage_energy(p)
    w = np.exp(-(e - e.min()) * well_depth / (kB * T))
    return np.sum(w * np.sum(p**2, axis=1)) / np.sum(w) / (3 * variance)


assert abs(cage_ratio(T_m / 100) - 1) < 0.01
anharmonic_ratio = cage_ratio(T_m)
assert abs(anharmonic_ratio - cage_ratio(T_m, 51)) < 1e-3


def cage_curvature(distance, h=1e-3):
    p = np.array([[0, 0, 0], [h, 0, 0], [-h, 0, 0]], dtype=float)
    e = cage_energy(p, distance)
    return (e[1] + e[2] - 2 * e[0]) / h**2


d = 1e-3
gamma_cage = -(np.log(cage_curvature(1 + d)) - np.log(cage_curvature(1 - d)))
gamma_cage /= 6 * (np.log(1 + d) - np.log(1 - d))
assert abs(gamma_cage - 19 / 6) < 0.01

# Effect of thermal expansion when freq_L and a are values at T_ref
gamma, expansion, T_ref = 3.0, 3e-4, 300.0


def amplitude_excess(T):
    volume = np.exp(expansion * (T - T_ref))
    omega = omega_L * volume**(-gamma)
    a = spacing * volume**(1 / 3)
    return np.sqrt(3 * kB * T / (mass * omega**2)) / a - ratio_L


T_soft = brentq(amplitude_excess, 100, 1000)
slope = (2 * gamma - 2 / 3) * expansion
T_lambert = lambertw(slope * T_m * np.exp(slope * T_ref)).real / slope
assert abs(T_soft - T_lambert) < 1e-6

# Output
print(f"Molecular mass M: {mass / amu:.0f} u")
print(f"Neighbour spacing a: {spacing * 1e9:.2f} nm")
print(f"Lindemann frequency f_L: {freq_L / 1e12:.2f} THz")
print(f"f_L as wavenumber: {freq_L / const.c / 100:.1f} cm^-1")
print(f"Lindemann ratio c_L: {ratio_L:.2f}")
print(f"Angular frequency w_L: {omega_L / 1e12:.3f} rad/ps")
print(f"Stiffness M w_L^2: {stiffness:.3f} N/m")
print(f"rms displacement at melting: {ratio_L * spacing * 1e9:.4f} nm")
print(f"Melting temperature T_m: {T_m:.1f} K")
print(f"T_m in Celsius: {T_m - const.zero_Celsius:.1f} degC")
for c in (0.06, 0.08, 0.10):
    T_c = melting_temperature(c, mass, omega_L, spacing)
    print(f"T_m for c_L = {c:.2f}: {T_c:.0f} K")
print(f"Debye factor from mode sum (limit 3): {debye_factor:.3f}")
print(f"Equivalent Debye frequency: {omega_D / 2e12 / np.pi:.3f} THz")
print(f"Equivalent Debye temperature: {hbar * omega_D / kB:.1f} K")
print(f"fcc ratio R = w_rms^2 <1/w^2>: {R:.3f}")
print(f"fcc rms frequency: {freq_L * np.sqrt(R) / 1e12:.3f} THz")
print(f"T_m if rms frequency is misused: {T_m * R:.0f} K")
print(f"fcc neighbour spring k: {spring:.3f} N/m")
print(f"64-site crystal, rms/a from mode sum: {expected_small:.4f}")
print(f"64-site crystal, rms/a sampled, mass M: {sampled_light:.4f}")
print(f"64-site crystal, rms/a sampled, mass 2M: {sampled_heavy:.4f}")
print(f"hbar w_L / (k_B T_m): {x_q:.4f}")
print(f"Quantum factor on <u^2>, minus 1: {quantum_ratio - 1:.2e}")
print(f"Quantum shift of T_m: {quantum_shift:.2f} K")
print(f"Libration coupling g: {coupling:.1f}")
print(f"Libration factor on <u^2>: {libration_ratio:.3f}")
print(f"T_m, one-molecule libration model: {T_m / libration_ratio:.0f} K")
print(f"Lennard-Jones well depth: {well_depth / eV:.3f} eV")
print(f"Neighbour lattice energy: {6 * well_depth / eV:.3f} eV/molecule")
print(f"Cage anharmonic factor on <u^2>: {anharmonic_ratio:.3f}")
print(f"Cage Grueneisen parameter: {gamma_cage:.2f}")
print(f"Grueneisen parameter used: {gamma:.1f}")
print(f"Volume expansivity used: {expansion:.1e} 1/K")
print(f"Reference temperature: {T_ref:.0f} K")
print(f"T_m with thermal expansion: {T_soft:.1f} K")
print(f"Change by thermal expansion: {100 * (T_soft / T_m - 1):.1f} %")
print("OK")
```

Printed output:

```
Molecular mass M: 190 u
Neighbour spacing a: 0.65 nm
Lindemann frequency f_L: 0.85 THz
f_L as wavenumber: 28.4 cm^-1
Lindemann ratio c_L: 0.07
Angular frequency w_L: 5.341 rad/ps
Stiffness M w_L^2: 8.999 N/m
rms displacement at melting: 0.0455 nm
Melting temperature T_m: 449.8 K
T_m in Celsius: 176.6 degC
T_m for c_L = 0.06: 330 K
T_m for c_L = 0.08: 587 K
T_m for c_L = 0.10: 918 K
Debye factor from mode sum (limit 3): 2.978
Equivalent Debye frequency: 1.472 THz
Equivalent Debye temperature: 70.7 K
fcc ratio R = w_rms^2 <1/w^2>: 1.679
fcc rms frequency: 1.102 THz
T_m if rms frequency is misused: 755 K
fcc neighbour spring k: 3.778 N/m
64-site crystal, rms/a from mode sum: 0.0623
64-site crystal, rms/a sampled, mass M: 0.0622
64-site crystal, rms/a sampled, mass 2M: 0.0624
hbar w_L / (k_B T_m): 0.0907
Quantum factor on <u^2>, minus 1: 6.85e-04
Quantum shift of T_m: -0.31 K
Libration coupling g: 0.3
Libration factor on <u^2>: 1.099
T_m, one-molecule libration model: 409 K
Lennard-Jones well depth: 0.138 eV
Neighbour lattice energy: 0.830 eV/molecule
Cage anharmonic factor on <u^2>: 0.889
Cage Grueneisen parameter: 3.17
Grueneisen parameter used: 3.0
Volume expansivity used: 3.0e-04 1/K
Reference temperature: 300 K
T_m with thermal expansion: 389.7 K
Change by thermal expansion: -13.4 %
OK
```
